# Current and Capacitance Barriers of an Inhomogeneous Schottky Contact: a program that tests the result

```python
"""Gaussian Schottky barriers: current versus capacitance.

Result under test: parallel thermionic emission over barriers with mean Pm
and standard deviation s has apparent barrier Pm - s^2/(2 k T), while the
reverse-bias 1/C^2 intercept returns Pm, apart from a small correction.
Energies are in eV (numerically equal to potentials in V); other internal
quantities are SI. zeta = bulk band edge minus Fermi level, U = band bending
minus kT, N = donor density, Nc = conduction-band density of states.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import trapezoid, quad
from scipy.stats import norm
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import splu

q, h, hbar, m0 = sc.e, sc.h, sc.hbar, sc.m_e
k_ev = sc.k / q

# Rough inputs: platinum-silicide-like contact on n-type silicon
mean, sigma, T = 0.85, 0.07, 300.0
donors, eps_r = 1e22, 11.7
m_long, m_trans = 0.92, 0.19
eps = eps_r * sc.epsilon_0
kT = k_ev * T

# Richardson constant for current along a cube axis: three valley pairs
valley_pairs = [(m_long, m_trans, m_trans),
                (m_trans, m_long, m_trans),
                (m_trans, m_trans, m_long)]
mass_sum = sum(2 * np.sqrt(my * mz) for mx, my, mz in valley_pairs)
A_free = 4 * np.pi * q * m0 * sc.k**2 / h**3
A_star = A_free * mass_sum
flux = 0.0
for masses in valley_pairs:
    factors = []
    for axis, ratio in enumerate(masses):
        mass = ratio * m0
        scale = np.sqrt(mass * sc.k * T)
        p = np.linspace(0 if axis == 0 else -10, 10, 8001) * scale
        weight = np.exp(-p**2 / (2 * mass * sc.k * T))
        if axis == 0:
            weight = weight * p / mass
        factors.append(trapezoid(weight, p))
    flux += 2 * q * 2 / h**3 * np.prod(factors)
assert abs(flux / (A_star * T**2) - 1) < 1e-5

m_dos = (m_long * m_trans**2)**(1 / 3) * m0
Nc = 6 * 2 * (2 * np.pi * m_dos * sc.k * T / h**2)**1.5
zeta = kT * np.log(Nc / donors)

# Barrier average from its definition, restricted to positive barriers
phi = np.linspace(0, mean + 12 * sigma, 40001)
density = norm.pdf(phi, mean, sigma)


def log_average(temp):
    return np.log(trapezoid(density * np.exp(-phi / (k_ev * temp)), phi))


def apparent_formula(temp):
    return mean - sigma**2 / (2 * k_ev * temp)


apparent = {}
for temp in (200.0, 300.0, 400.0):
    apparent[temp] = -k_ev * temp * log_average(temp)
    assert abs(apparent[temp] - apparent_formula(temp)) < 1e-6

dominant = mean - sigma**2 / kT
current_weight = density * np.exp(-phi / kT)
current_weight /= trapezoid(current_weight, phi)
center = trapezoid(phi * current_weight, phi)
width = np.sqrt(trapezoid((phi - center)**2 * current_weight, phi))
assert abs(center - dominant) < 1e-6 and abs(width - sigma) < 1e-6
low = phi <= dominant
half_current = trapezoid(current_weight[low], phi[low])
area_fraction = trapezoid(density[low], phi[low])
assert abs(half_current - 0.5) < 2e-3
assert abs(area_fraction / norm.cdf(-sigma / kT) - 1) < 5e-3

beta, step = 1 / kT, 1e-3
slope_energy = -(log_average(1 / (k_ev * (beta + step)))
                 - log_average(1 / (k_ev * (beta - step)))) / (2 * step)
assert abs(slope_energy - dominant) < 1e-6
intercept_ratio = np.exp(log_average(T) + beta * slope_energy)
assert abs(intercept_ratio / np.exp(-sigma**2 / (2 * kT**2)) - 1) < 1e-4

# Finite contact with independent patches
patches = 1000000
sample = np.random.default_rng(12).normal(mean, sigma, patches)


def sample_apparent(temp):
    return -k_ev * temp * np.log(np.mean(np.exp(-sample / (k_ev * temp))))


finite_300, finite_80 = sample_apparent(300.0), sample_apparent(80.0)
sampling_error = kT * np.sqrt(np.expm1((sigma / kT)**2) / patches)
assert abs(finite_300 - apparent_formula(300.0)) < 4 * sampling_error
assert finite_80 - apparent_formula(80.0) > 0.03
T_sampling = sigma / (k_ev * np.sqrt(2 * np.log(patches)))

# Capacitance of wide parallel patches, two-bias extrapolation
V1, V2 = 1.0, 3.0


def barrier_from_capacitance(C1, C2):
    slope = (C2**-2 - C1**-2) / (V2 - V1)
    return C1**-2 / slope - V1 + kT + zeta


def parallel_capacitance(barriers, weights, reverse):
    bending = barriers - zeta - kT + reverse
    return np.sum(weights * np.sqrt(q * eps * donors / (2 * bending)))


nodes, weights = np.polynomial.hermite_e.hermegauss(40)
weights = weights / weights.sum()
cv_parallel = barrier_from_capacitance(
    *[parallel_capacitance(mean + sigma * nodes, weights, v)
      for v in (V1, V2)])
U0 = mean - zeta - kT
cv_formula = mean - 0.75 * sigma**2 * (1 / (U0 + V1) + 1 / (U0 + V2))
assert abs(cv_parallel - cv_formula) < 1e-4

# Two-dimensional Poisson equation with mobile electrons.
# The barrier rises monotonically across half a lateral period.
ny = 32
ranked = norm.ppf((np.arange(ny) + 0.5) / ny)
stripes = mean + sigma * ranked / ranked.std()
debye2 = eps * kT / (q * donors)


def solve_poisson(half_period, reverse, depth, nz):
    """Return potential/kT on the grid and capacitance per area."""
    dz, dy = depth / (nz + 1), half_period / ny
    z = dz * np.arange(1, nz + 1)
    Dz = diags([-np.ones(nz - 1), 2 * np.ones(nz), -np.ones(nz - 1)],
               [-1, 0, 1]) / dz**2
    main = 2 * np.ones(ny)
    main[0] = main[-1] = 1
    Dy = diags([-np.ones(ny - 1), main, -np.ones(ny - 1)],
               [-1, 0, 1]) / dy**2
    K = debye2 * (kron(Dz, identity(ny)) + kron(identity(nz), Dy))
    bending = stripes - zeta + reverse
    edge = np.sqrt(2 * eps * bending / (q * donors))
    u = -(bending / kT) * np.clip(1 - z[:, None] / edge, 0, None)**2
    u = u.ravel()
    source = np.zeros(nz * ny)
    source[:ny] = -bending / kT * debye2 / dz**2
    for _ in range(60):
        electrons = np.exp(u)
        residual = K @ u - source + electrons - 1
        solver = splu((K + diags(electrons)).tocsc())
        new = np.minimum(u - solver.solve(residual), 0)
        change = np.max(np.abs(new - u))
        u = new
        if change < 1e-7:
            break
    assert change < 1e-7
    drive = np.zeros(nz * ny)
    drive[:ny] = debye2 / dz**2
    electrons = np.exp(u)
    response = splu((K + diags(electrons)).tocsc()).solve(drive)
    C = q * donors / kT * dz * np.sum(electrons * response) / ny
    return u.reshape(nz, ny), C


def cv_2d(half_period, nz=149):
    return barrier_from_capacitance(
        *[solve_poisson(half_period, v, 1200e-9, nz)[1] for v in (V1, V2)])


def pinch_rise(half_period, nz=174):
    u, _ = solve_poisson(half_period, 0.0, 700e-9, nz)
    top = np.maximum(stripes, np.max(zeta - kT * u, axis=0))
    return -kT * np.log(np.mean(np.exp(-top / kT))
                        / np.mean(np.exp(-stripes / kT)))


half_periods = (50e-9, 1000e-9, 20000e-9)
cv = [cv_2d(L) for L in half_periods]
rise = [pinch_rise(L) for L in half_periods]
cv_mesh_shift = cv_2d(half_periods[0], 299) - cv[0]
rise_mesh_shift = pinch_rise(half_periods[0], 349) - rise[0]
cv_stripes = barrier_from_capacitance(
    *[parallel_capacitance(stripes, np.ones(ny) / ny, v) for v in (V1, V2)])
assert abs(cv[0] - mean) < 3e-4
assert abs(cv[2] - cv_stripes) < 5e-4
assert rise[0] > 5e-3 and rise[0] > rise[1] >= rise[2] - 1e-9
assert abs(rise[2]) < 5e-4
assert abs(cv_mesh_shift) < 3e-4 and abs(rise_mesh_shift) < 3e-3

# Effects outside the simple current model, for the example's numbers
field = np.sqrt(2 * q * donors * U0 / eps)
field_reverse = np.sqrt(2 * q * donors * (U0 + V2) / eps)
depletion = np.sqrt(2 * eps * U0 / (q * donors))
image_lowering = np.sqrt(q * field / (4 * np.pi * eps))
wkb = 4 * np.sqrt(2 * m_trans * m0) * (kT * q)**1.5 / (3 * hbar * q * field)
tunnel_gain = 1 + quad(lambda x: np.exp(x - wkb * x**1.5), 0, U0 / kT)[0]
tunnel_lowering = kT * np.log(tunnel_gain)
v_emission = A_star * T**2 / (q * Nc)
v_drift = 1e5
drift_rise = kT * np.log(1 + v_emission / v_drift)
gap_drift = -0.25e-3
apparent_drift = sigma**2 / (2 * k_ev * T**2)
half_width = np.sqrt(3) * sigma
box = np.linspace(mean - half_width, mean + half_width, 20001)
box_mean = trapezoid(np.exp(-box / kT), box) / (2 * half_width)
box_apparent = -kT * np.log(box_mean)
J_sat = A_star * T**2 * np.exp(log_average(T))
J_mean = A_star * T**2 * np.exp(-mean / kT)
bias = 0.2
J_bias = J_sat * np.expm1(bias / kT)


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


show("Mean barrier (rough input)", mean, "eV")
show("Standard deviation (rough input)", sigma, "eV")
show("Temperature", T, "K")
show("Donor density (rough input)", donors / 1e6, "cm^-3")
show("Relative permittivity (rough input)", eps_r, "")
show("Longitudinal mass (rough input)", m_long, "m0")
show("Transverse mass (rough input)", m_trans, "m0")
show("kT", kT, "eV")
show("sigma/kT", sigma / kT, "")
show("Richardson constant", A_star / 1e4, "A cm^-2 K^-2")
show("Density of states Nc", Nc / 1e6, "cm^-3")
show("Bulk band edge minus Fermi level", zeta, "eV")
show("Zero-bias depletion width", depletion * 1e9, "nm")
for temp, value in apparent.items():
    show(f"Apparent barrier at {temp:.0f} K", value, "eV")
show("Lowering at 300 K", (mean - apparent[300.0]) * 1e3, "meV")
show("Dominant barrier = Richardson slope", slope_energy, "eV")
show("Area carrying half the current", 100 * area_fraction, "%")
show("Richardson intercept / true constant", intercept_ratio, "")
show("Saturation current density", J_sat / 1e4, "A/cm2")
show("Same, uniform mean barrier", J_mean / 1e4, "A/cm2")
show("Current enhancement", J_sat / J_mean, "")
show("Forward bias", bias, "V")
show("Current density at forward bias", J_bias / 1e4, "A/cm2")
show("Patches in random contact", patches, "")
show("Random contact, apparent at 300 K", finite_300, "eV")
show("Random contact, apparent at 80 K", finite_80, "eV")
show("Gaussian formula at 80 K", apparent_formula(80.0), "eV")
show("Tail-sampling temperature", T_sampling, "K")
print(f"Reverse biases for C-V line: {V1:.1f} and {V2:.1f} V")
show("C-V barrier, wide Gaussian patches", cv_parallel, "eV", 5)
show("C-V barrier, expansion formula", cv_formula, "eV", 5)
show("C-V barrier, parallel stripes", cv_stripes, "eV", 5)
for L, value, up in zip(half_periods, cv, rise):
    print(f"2D half-period {L*1e9:.0f} nm: C-V barrier {value:.5f} eV, "
          f"pinch-off rise {up*1e3:.2f} meV")
show("C-V shift, depth mesh halved", cv_mesh_shift * 1e3, "meV", 2)
show("Pinch-off shift, depth mesh halved", rise_mesh_shift * 1e3, "meV", 2)
show("Zero-bias interface field", field / 1e8, "MV/cm", 3)
show("Interface field at 3 V reverse", field_reverse / 1e8, "MV/cm", 3)
show("Image-force lowering", image_lowering * 1e3, "meV", 3)
show("Tunnelling lowering, sharp-top WKB", tunnel_lowering * 1e3, "meV", 3)
show("Saturation velocity (rough input)", v_drift * 100, "cm/s")
show("Upper estimate of finite-drift rise", drift_rise * 1e3, "meV", 3)
show("Error if free-electron A used", kT * np.log(mass_sum) * 1e3, "meV", 3)
show("Degeneracy ratio N/Nc", donors / Nc, "", 2)
show("Apparent-barrier drift from sigma", apparent_drift * 1e3, "meV/K", 3)
show("Gap drift (rough input)", gap_drift * 1e3, "meV/K", 3)
show("Apparent barrier, box of equal sigma", box_apparent, "eV")
print("success")
```

Output:

```
Mean barrier (rough input): 0.85 eV
Standard deviation (rough input): 0.07 eV
Temperature: 300 K
Donor density (rough input): 1e+16 cm^-3
Relative permittivity (rough input): 11.7 
Longitudinal mass (rough input): 0.92 m0
Transverse mass (rough input): 0.19 m0
kT: 0.02585 eV
sigma/kT: 2.708 
Richardson constant: 246.6 A cm^-2 K^-2
Density of states Nc: 2.744e+19 cm^-3
Bulk band edge minus Fermi level: 0.2047 eV
Zero-bias depletion width: 283 nm
Apparent barrier at 200 K: 0.7078 eV
Apparent barrier at 300 K: 0.7552 eV
Apparent barrier at 400 K: 0.7789 eV
Lowering at 300 K: 94.77 meV
Dominant barrier = Richardson slope: 0.6605 eV
Area carrying half the current: 0.3386 %
Richardson intercept / true constant: 0.02558 
Saturation current density: 4.56e-06 A/cm2
Same, uniform mean barrier: 1.167e-07 A/cm2
Current enhancement: 39.09 
Forward bias: 0.2 V
Current density at forward bias: 0.01044 A/cm2
Patches in random contact: 1e+06 
Random contact, apparent at 300 K: 0.7552 eV
Random contact, apparent at 80 K: 0.5937 eV
Gaussian formula at 80 K: 0.4946 eV
Tail-sampling temperature: 154.5 K
Reverse biases for C-V line: 1.0 and 3.0 V
C-V barrier, wide Gaussian patches: 0.84671 eV
C-V barrier, expansion formula: 0.84672 eV
C-V barrier, parallel stripes: 0.84671 eV
2D half-period 50 nm: C-V barrier 0.85002 eV, pinch-off rise 26.12 meV
2D half-period 1000 nm: C-V barrier 0.84757 eV, pinch-off rise -0.00 meV
2D half-period 20000 nm: C-V barrier 0.84673 eV, pinch-off rise -0.00 meV
C-V shift, depth mesh halved: -0.031 meV
Pinch-off shift, depth mesh halved: 0.29 meV
Zero-bias interface field: 0.0438 MV/cm
Interface field at 3 V reverse: 0.106 MV/cm
Image-force lowering: 23.2 meV
Tunnelling lowering, sharp-top WKB: 13 meV
Saturation velocity (rough input): 1e+07 cm/s
Upper estimate of finite-drift rise: 10.6 meV
Error if free-electron A used: 18.6 meV
Degeneracy ratio N/Nc: 0.00036 
Apparent-barrier drift from sigma: 0.316 meV/K
Gap drift (rough input): -0.25 meV/K
Apparent barrier, box of equal sigma: 0.7866 eV
success
```
